**Two-capacitor match for an inductive plasma coil**

A load $R+jX=2+100j$ ohm is matched to $R_0=50$ ohm at 13.56 MHz by a series capacitor $C_s=130.12$ pF and a source-side shunt capacitor $C_p=1150.00$ pF. The program asserts that a numerical search, made without the design formulas, finds the same capacitances. It also solves the periodic time-domain circuit equations and asserts that the input is resistive, that 500 W reaches the load, and that the current and voltage formulas hold. Scans of two further loads assert that substantial reflection remains when either existence condition is violated. The sensitivity formulas are compared with direct evaluation of the circuit. The output shows reflected fractions of 4.748% for a 1% increase in $C_s$ and 0.060% for a 1% increase in $C_p$. It also gives the effects of an unlit coil, a changed load resistance, capacitor loss and shunt-lead inductance, using assumed values.

## Numerical verification

```python
# RESULT UNDER TEST: a load R + jX is matched to a resistance R0 by a
# series capacitor Cs and a source-side shunt capacitor Cp when
#   1/(w Cs) = X - sqrt(R (R0-R)),   w Cp = sqrt(R0/R - 1)/R0,
# provided R < R0 and X > sqrt(R (R0-R)).
# w: angular frequency; gamma: reflection coefficient at the generator.
# Phasors use exp(+j w t). Currents and voltages are rms unless named peak.
import numpy as np
from scipy.constants import pi
from scipy.linalg import expm
from scipy.optimize import minimize

frequency = 13.56e6
w = 2 * pi * frequency
R0 = 50.0
load = 2.0 + 100.0j
R, X = load.real, load.imag
power = 500.0
pF = 1e-12


def design(z):
    net_reactance = np.sqrt(z.real * (R0 - z.real))
    series_reactance = z.imag - net_reactance
    q = np.sqrt(R0 / z.real - 1)
    return 1 / (w * series_reactance), q / (R0 * w)


def reflection(z, cs, cp, shunt_inductance=0.0):
    branch = z + 1 / (1j * w * cs)
    shunt = 1 / (1j * w * cp) + 1j * w * shunt_inductance
    z_in = 1 / (1 / branch + 1 / shunt)
    return (z_in - R0) / (z_in + R0)


Cs, Cp = design(load)
Xs, Xp = 1 / (w * Cs), 1 / (w * Cp)
net_X = X - Xs
Q = net_X / R
assert abs(reflection(load, Cs, Cp)) < 1e-11

# Find the match without using the design formulas.
cs_grid = np.arange(50, 401, 0.5)[:, None] * pF
cp_grid = np.arange(100, 3001, 5)[None, :] * pF
scan = abs(reflection(load, cs_grid, cp_grid))**2
good = np.argwhere(scan < 0.005)
assert len(good) > 0
assert np.all(abs(cs_grid[good[:, 0], 0] - Cs) < 3 * pF)
assert np.all(abs(cp_grid[0, good[:, 1]] / Cp - 1) < 0.15)
best = np.unravel_index(np.argmin(scan), scan.shape)
start = np.array([cs_grid[best[0], 0], cp_grid[0, best[1]]])
fit = minimize(
    lambda scale: abs(reflection(load, *(start * scale)))**2,
    [1.0, 1.0], method="Nelder-Mead",
    options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 1000})
found = start * fit.x
assert np.allclose(found, [Cs, Cp], rtol=1e-5, atol=0)

# Loads that violate either existence condition cannot be matched.
wide_cs = np.geomspace(1, 1e6, 700)[:, None] * pF
wide_cp = np.geomspace(0.01, 1e5, 600)[None, :] * pF
high_R_scan = abs(reflection(80 + 100j, wide_cs, wide_cp))**2
low_X_scan = abs(reflection(2 + 5j, wide_cs, wide_cp))**2
assert high_R_scan.min() > 0.05
assert low_X_scan.min() > 0.25

# Periodic solution of the circuit differential equations, without phasors.
# State: shunt voltage, series-capacitor voltage, coil current, cos, sin.
source_peak = np.sqrt(8 * power * R0)
bp, bs = w * Cp, w * Cs
matrix = np.array([
    [-1 / (R0 * bp), 0, -1 / bp, source_peak / (R0 * bp), 0],
    [0, 0, 1 / bs, 0, 0],
    [1 / X, -1 / X, -R / X, 0, 0],
    [0, 0, 0, 0, -1],
    [0, 0, 0, 1, 0]])
samples = 800
step = expm(matrix * 2 * pi / samples)
cycle = np.linalg.matrix_power(step, samples)
initial = np.linalg.solve(np.eye(3) - cycle[:3, :3], cycle[:3, 3])
state = np.r_[initial, 1.0, 0.0]
history = []
for _ in range(samples):
    history.append(state)
    state = step @ state
history = np.array(history)
vp, vs, current = history[:, 0], history[:, 1], history[:, 2]
source = source_peak * history[:, 3]
input_current = (source - vp) / R0
time_power = np.mean(R * current**2)
assert np.max(abs(vp - R0 * input_current)) < 1e-6 * source_peak
assert abs(time_power / power - 1) < 1e-8

coil_current = np.sqrt(power / R)
current_peak = np.sqrt(2) * coil_current
coil_peak = abs(load) * current_peak
series_peak = Xs * current_peak
shunt_peak = np.sqrt(2 * power * R0)
shunt_current = shunt_peak / np.sqrt(2) / Xp
for sampled, formula in [
        (current, current_peak), (vp - vs, coil_peak),
        (vs, series_peak), (vp, shunt_peak)]:
    assert abs(np.max(abs(sampled)) / formula - 1) < 1e-4
sampled_shunt_current = np.sqrt(np.mean((input_current - current)**2))
assert abs(sampled_shunt_current / shunt_current - 1) < 1e-8

# Sensitivity formulas against direct ladder evaluation.
def load_change_reflection(change):
    return abs(change) / abs(2 * R + change)


series_change = Xs - 1 / (w * 1.01 * Cs)
gamma_series = load_change_reflection(1j * series_change)
b_error = 0.01 * w * Cp
gamma_shunt = b_error / np.hypot(2 / R0, b_error)
assert np.isclose(gamma_series, abs(reflection(load, 1.01 * Cs, Cp)),
                  rtol=1e-9)
assert np.isclose(gamma_shunt, abs(reflection(load, Cs, 1.01 * Cp)),
                  rtol=1e-9)
unlit = 0.5 + 103j
gamma_unlit = load_change_reflection(unlit - load)
assert np.isclose(gamma_unlit, abs(reflection(unlit, Cs, Cp)), rtol=1e-9)
unlit_Cs, unlit_Cp = design(unlit)
assert abs(reflection(unlit, unlit_Cs, unlit_Cp)) < 1e-10
changed_load = 3 + 100j
gamma_changed = load_change_reflection(changed_load - load)
assert np.isclose(gamma_changed, abs(reflection(changed_load, Cs, Cp)),
                  rtol=1e-9)

# Capacitor resistance: solve the lossy circuit and test the loss estimate.
esr = 0.05
branch = load + esr - 1j * Xs
shunt = esr - 1j * Xp
source_rms = source_peak / np.sqrt(2)
node = (source_rms / R0) / (1 / R0 + 1 / branch + 1 / shunt)
capacitor_loss = esr * (abs(node / branch)**2 + abs(node / shunt)**2)
coil_power_lossy = R * abs(node / branch)**2
loss_estimate = esr * (coil_current**2 + shunt_current**2)
assert abs(capacitor_loss / loss_estimate - 1) < 0.06

# Shunt-lead inductance and its correction.
lead_L = 10e-9
gamma_lead = abs(reflection(load, Cs, Cp, lead_L))
lead_Cp = 1 / (w * (Xp + w * lead_L))
assert abs(reflection(load, Cs, lead_Cp, lead_L)) < 1e-10

coil_loss_R = 0.5
plasma_fraction = (R - coil_loss_R) / R
plasma_power = np.mean((R - coil_loss_R) * current**2)
assert np.isclose(plasma_power, plasma_fraction * power, rtol=1e-8)
air_strength = 3.0  # kV/mm, rough uniform-field value for gaps near 1 cm
air_gap = series_peak / 1000 / air_strength
gamma_direct = abs((load - R0) / (load + R0))
gamma_round = abs(reflection(load, 130 * pF, 1150 * pF))


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Frequency", frequency / 1e6, "MHz", 2)
show("Source resistance", R0, "ohm", 1)
show("Load resistance", R, "ohm", 1)
show("Load reactance", X, "ohm", 1)
show("Available power", power, "W", 0)
show("Angular frequency / 1e7", w / 1e7, "rad/s", 4)
show("Reflected power without network", 100 * gamma_direct**2, "%", 2)
show("Net branch reactance", net_X, "ohm", 4)
show("Branch Q", Q, "(no unit)", 4)
show("Series capacitor reactance size", Xs, "ohm", 4)
show("Shunt capacitor reactance size", Xp, "ohm", 4)
show("Shunt susceptance", 1000 * w * Cp, "mS", 3)
show("Series capacitance", Cs / pF, "pF", 2)
show("Shunt capacitance", Cp / pF, "pF", 2)
show("Series capacitance from search", found[0] / pF, "pF", 2)
show("Shunt capacitance from search", found[1] / pF, "pF", 2)
show("Reflected with 130 and 1150 pF", 100 * gamma_round**2, "%", 4)
show("Load power from time solution", time_power, "W", 3)
show("Coil current, rms", coil_current, "A", 2)
show("Coil current, peak", current_peak, "A", 2)
show("Shunt capacitor current, rms", shunt_current, "A", 2)
show("Coil voltage, peak", coil_peak, "V", 0)
show("Series capacitor voltage, peak", series_peak, "V", 0)
show("Shunt capacitor voltage, peak", shunt_peak, "V", 1)
show("Reactance change for Cs +1%", series_change, "ohm", 4)
show("Gamma size for Cs +1%", gamma_series, "(no unit)", 4)
show("Reflected for Cs +1%", 100 * gamma_series**2, "%", 3)
show("Gamma size for Cp +1%", gamma_shunt, "(no unit)", 4)
show("Reflected for Cp +1%", 100 * gamma_shunt**2, "%", 3)
show("Assumed coil loss resistance", coil_loss_R, "ohm", 2)
show("Fraction of load power in plasma", 100 * plasma_fraction, "%", 1)
show("Plasma power, ideal capacitors", plasma_power, "W", 1)
show("Unlit coil resistance", unlit.real, "ohm", 1)
show("Unlit coil reactance", unlit.imag, "ohm", 1)
show("Unlit gamma size at old setting", gamma_unlit, "(no unit)", 4)
show("Unlit reflected at old setting", 100 * gamma_unlit**2, "%", 2)
show("Unlit retuned Cs", unlit_Cs / pF, "pF", 2)
show("Unlit retuned Cp", unlit_Cp / pF, "pF", 2)
show("Changed load resistance", changed_load.real, "ohm", 1)
show("Reflected for changed load", 100 * gamma_changed**2, "%", 2)
show("Assumed resistance per capacitor", esr, "ohm", 3)
show("Estimated capacitor loss", loss_estimate, "W", 2)
show("Capacitor loss from lossy circuit", capacitor_loss, "W", 2)
show("Coil terminal power, lossy circuit", coil_power_lossy, "W", 2)
show("Assumed shunt-lead inductance", lead_L * 1e9, "nH", 1)
show("Shunt-lead reactance", w * lead_L, "ohm", 3)
show("Reflected with shunt lead", 100 * gamma_lead**2, "%", 2)
show("Cp corrected for shunt lead", lead_Cp / pF, "pF", 2)
show("Rough air strength", air_strength, "kV/mm", 1)
show("Air gap at rough air strength", air_gap, "mm", 2)
show("Lowest reflected in scan, load 80+100j ohm", 100 * high_R_scan.min(), "%", 2)
show("Lowest reflected in scan, load 2+5j ohm", 100 * low_X_scan.min(), "%", 2)
print("checks complete")
```

It prints:

```
Frequency: 13.56 MHz
Source resistance: 50.0 ohm
Load resistance: 2.0 ohm
Load reactance: 100.0 ohm
Available power: 500 W
Angular frequency / 1e7: 8.5200 rad/s
Reflected power without network: 96.85 %
Net branch reactance: 9.7980 ohm
Branch Q: 4.8990 (no unit)
Series capacitor reactance size: 90.2020 ohm
Shunt capacitor reactance size: 10.2062 ohm
Shunt susceptance: 97.980 mS
Series capacitance: 130.12 pF
Shunt capacitance: 1150.00 pF
Series capacitance from search: 130.12 pF
Shunt capacitance from search: 1150.00 pF
Reflected with 130 and 1150 pF: 0.0433 %
Load power from time solution: 500.000 W
Coil current, rms: 15.81 A
Coil current, peak: 22.36 A
Shunt capacitor current, rms: 15.49 A
Coil voltage, peak: 2237 V
Series capacitor voltage, peak: 2017 V
Shunt capacitor voltage, peak: 223.6 V
Reactance change for Cs +1%: 0.8931 ohm
Gamma size for Cs +1%: 0.2179 (no unit)
Reflected for Cs +1%: 4.748 %
Gamma size for Cp +1%: 0.0245 (no unit)
Reflected for Cp +1%: 0.060 %
Assumed coil loss resistance: 0.50 ohm
Fraction of load power in plasma: 75.0 %
Plasma power, ideal capacitors: 375.0 W
Unlit coil resistance: 0.5 ohm
Unlit coil reactance: 103.0 ohm
Unlit gamma size at old setting: 0.8589 (no unit)
Unlit reflected at old setting: 73.77 %
Unlit retuned Cs: 119.74 pF
Unlit retuned Cp: 2335.65 pF
Changed load resistance: 3.0 ohm
Reflected for changed load: 4.00 %
Assumed resistance per capacitor: 0.050 ohm
Estimated capacitor loss: 24.50 W
Capacitor loss from lossy circuit: 23.36 W
Coil terminal power, lossy circuit: 476.36 W
Assumed shunt-lead inductance: 10.0 nH
Shunt-lead reactance: 0.852 ohm
Reflected with shunt lead: 4.74 %
Cp corrected for shunt lead: 1061.39 pF
Rough air strength: 3.0 kV/mm
Air gap at rough air strength: 0.67 mm
Lowest reflected in scan, load 80+100j ohm: 5.33 %
Lowest reflected in scan, load 2+5j ohm: 30.45 %
checks complete
```
